\section*{Cross-polarised specular reflection from tilted resist lines}

\subsection*{Problem}

Parallel resist lines of height $d=100$ nm stand in vacuum on a thick absorbing substrate. They run along $y$, repeat along $x$ with pitch $\Lambda$, and fill the fraction $f=0.5$ of each period. Both walls of each line lean by $\gamma=5^\circ$ from the substrate normal, with the tops displaced towards $+x$. The $z$ axis points from the substrate into the vacuum, and the resist occupies
\begin{equation}\label{eq:lines}
|x-z\tan\gamma-m\Lambda|<\frac{f\Lambda}{2},\qquad -d<z<0,\qquad m\ \text{integer}.
\end{equation}
A plane wave of vacuum wavelength $\lambda=400$ nm arrives at the angle of incidence $\theta=60^\circ$. Its in-plane direction of travel has the azimuth $\phi=30^\circ$, measured from $+x$ towards $+y$.

Both materials are isotropic and nonmagnetic, with an assumed refractive index $n_r=1.7$ for the resist and an assumed index $n_b=5.5+0.4\,i$ for the substrate. In parts (c) and (d) I also assume the fine-pitch limit, in which the patterned layer is replaced by a homogeneous laminate. All numerical results belong to this model.

I set myself four tasks.
\begin{enumerate}
\item[(a)] For a nonmagnetic reciprocal sample, planar or periodic with any pitch, relate the specular coefficients at the azimuths $\phi$ and $\phi+\pi$.
\item[(b)] Find what a twofold axis along the normal adds, and how the coefficients of the lines behave when the tilt is reversed.
\item[(c)] Compute the four specular coefficients of the tilted lines at $30^\circ$ and $210^\circ$, and those of upright lines at $30^\circ$.
\item[(d)] Obtain the sum and the difference of the cross-polarised coefficients to first order in the anisotropy of the layer, and use their ratio to estimate the tilt from the results of (c).
\end{enumerate}

\subsection*{Conventions}

I use the time factor $e^{-i\omega t}$, the wavenumber $k_0=2\pi/\lambda$, and the scaled magnetic field $\mathbf h=\sqrt{\mu_0/\epsilon_0}\,\mathbf H$, which has the unit of $\mathbf E$. In a linear, local, nonmagnetic medium without sources,
\begin{equation}\label{eq:maxwell}
\nabla\times\mathbf E=ik_0\mathbf h,\qquad
\nabla\times\mathbf h=-ik_0\,\varepsilon\mathbf E .
\end{equation}
The relative permittivity $\varepsilon$ is a complex tensor that may depend on position. By reciprocal I mean $\varepsilon^{T}=\varepsilon$, where $T$ is the transpose without complex conjugation. The structure lies in $-d<z<0$, between vacuum and a homogeneous isotropic substrate. I take $0<\theta<\pi/2$ and suppose that each incident wave determines a unique field whose scattered part travels or decays away from the structure.

The plane of incidence defines the right-handed axes $(\mathbf u,\mathbf s,\mathbf z)$, with $\mathbf z$ the unit normal and
\begin{equation}
\mathbf u=(\cos\phi,\sin\phi,0),\qquad
\mathbf s=\mathbf z\times\mathbf u=(-\sin\phi,\cos\phi,0).
\end{equation}
The directions of travel and the $p$ vectors of the incident wave (upper sign) and of the specularly reflected wave (lower sign) are
\begin{equation}\label{eq:axes}
\hat{\mathbf k}_{i,r}=\sin\theta\,\mathbf u\mp\cos\theta\,\mathbf z,\qquad
\mathbf p_{i,r}=\mathbf s\times\hat{\mathbf k}_{i,r}
=\mp\cos\theta\,\mathbf u-\sin\theta\,\mathbf z .
\end{equation}
Thus $(\mathbf p,\mathbf s,\hat{\mathbf k})$ is right-handed for both waves. At the origin the incident field is $A_p\mathbf p_i+A_s\mathbf s$ and the specular field is $B_p\mathbf p_r+B_s\mathbf s$. The Jones matrix $r$ is defined by
\begin{equation}
\begin{pmatrix}B_p\\B_s\end{pmatrix}
=\begin{pmatrix}r_{pp}&r_{ps}\\r_{sp}&r_{ss}\end{pmatrix}
\begin{pmatrix}A_p\\A_s\end{pmatrix},
\qquad\text{or}\qquad B=rA,
\end{equation}
so the first index names the outgoing polarisation. Since $\mathbf h=\hat{\mathbf k}\times\mathbf E$ in vacuum and $\hat{\mathbf k}\times\mathbf p=\mathbf s$, the amplitudes are field components along $\mathbf s$: the incident wave has $h_s=A_p$ and $E_s=A_s$, and the reflected wave has $h_s=B_p$ and $E_s=B_s$. I abbreviate
\begin{equation}
S=r_{ps}+r_{sp},\qquad D=r_{ps}-r_{sp},
\end{equation}
and I write computed complex values as pairs (real part, imaginary part).

\subsection*{Solution}

\paragraph{(a) Reciprocity.}
I compare two fields of the same frequency and angle of incidence. The unprimed field is incident at azimuth $\phi$ on a structure with permittivity $\varepsilon$. The primed field is incident at $\phi+\pi$ on a structure with permittivity $\varepsilon'$, the same period and the same substrate. I keep $\varepsilon'$ distinct from $\varepsilon$ because part (d) needs that freedom. From \eqref{eq:axes},
\begin{equation}\label{eq:reverse}
\mathbf u'=-\mathbf u,\quad \mathbf s'=-\mathbf s,\quad
\hat{\mathbf k}'_{i}=-\hat{\mathbf k}_{r},\quad
\hat{\mathbf k}'_{r}=-\hat{\mathbf k}_{i},\quad
\mathbf p'_{i}=\mathbf p_{r},\quad \mathbf p'_{r}=\mathbf p_{i}.
\end{equation}
The primed beam retraces the unprimed one, with its $s$ vector reversed and its $p$ vectors unchanged.

I form $\mathbf F=\mathbf E\times\mathbf h'-\mathbf E'\times\mathbf h$. By \eqref{eq:maxwell},
\begin{equation}
\nabla\cdot(\mathbf E\times\mathbf h')
=\mathbf h'\cdot(\nabla\times\mathbf E)-\mathbf E\cdot(\nabla\times\mathbf h')
=ik_0\left(\mathbf h'\cdot\mathbf h+\mathbf E\cdot\varepsilon'\mathbf E'\right).
\end{equation}
Subtracting the same expression with the two fields exchanged removes the magnetic term:
\begin{equation}\label{eq:div}
\nabla\cdot\mathbf F=ik_0\,\mathbf E\cdot(\varepsilon'-\varepsilon^{T})\mathbf E' .
\end{equation}
The tangential fields are continuous at material boundaries, so the normal component of $\mathbf F$ is continuous there and the divergence theorem applies to a whole unit cell.

The two fields carry the Bloch wavevectors $\mathbf K=k_0\sin\theta\,\mathbf u$ and $-\mathbf K$. Their Bloch factors cancel in $\mathbf F$, which is therefore periodic, and the fluxes through opposite side faces of the cell cancel. Along a direction in which the sample does not vary, any cell length serves. With $\langle\cdot\rangle$ for the average over the cell at fixed $z$,
\begin{equation}\label{eq:flux}
\langle F_z\rangle_{z=0}-\langle F_z\rangle_{z=-d}
=ik_0\int_{-d}^{0}\langle\mathbf E\cdot(\varepsilon'-\varepsilon^{T})\mathbf E'\rangle\,dz .
\end{equation}

Outside the structure each field is a sum of diffraction orders. The average pairs the unprimed order of tangential wavevector $\mathbf K+\mathbf G$, where $\mathbf G$ is a reciprocal lattice vector, with the primed order of tangential wavevector $-\mathbf K-\mathbf G$. All other products average to zero. For one such pair I take $\mathbf u$ along the common tangential direction and $\mathbf s=\mathbf z\times\mathbf u$. In a medium of scalar permittivity $\varepsilon$, a plane wave with normal wavenumber $k_0q$ obeys, by the $u$ components of \eqref{eq:maxwell},
\begin{equation}\label{eq:plane}
h_u=-qE_s,\qquad \varepsilon E_u=q\,h_s ,
\end{equation}
whatever the sign of its tangential wavenumber. With all components referred to the unprimed axes, the pair contributes
\begin{equation}\label{eq:pair}
E_uh'_s-E_sh'_u-E'_uh_s+E'_sh_u
=(q-q')\left(\frac{h_sh'_s}{\varepsilon}-E_sE'_s\right).
\end{equation}
The two tangential wavevectors have equal length, so $q'=\pm q$. Two waves that both leave the structure, whether propagating or evanescent, have $q'=q$ and contribute nothing. This removes every order in the substrate, giving $\langle F_z\rangle_{z=-d}=0$, and every nonspecular order in the vacuum. The pair of two specularly reflected waves and the pair of two incident waves drop out in the same way.

Two pairs remain. The unprimed incident wave and the primed reflected wave have $q-q'=-2\cos\theta$; the unprimed reflected wave and the primed incident wave have $q-q'=2\cos\theta$. Because $\mathbf s'=-\mathbf s$, the primed incident wave has $h'_s=-A'_p$ and $E'_s=-A'_s$, and likewise for $B'$. Hence
\begin{equation}
\langle F_z\rangle_{z=0}
=2\cos\theta\left[(A_pB'_p-A_sB'_s)-(A'_pB_p-A'_sB_s)\right].
\end{equation}
I insert $B=rA$ and $B'=r'A'$, define $\sigma=\mathrm{diag}(1,-1)$, and obtain from \eqref{eq:flux}
\begin{equation}\label{eq:master}
A'^{T}\left(\sigma r-r'^{T}\sigma\right)A
=\frac{ik_0}{2\cos\theta}\int_{-d}^{0}
\langle\mathbf E\cdot(\varepsilon^{T}-\varepsilon')\mathbf E'\rangle\,dz .
\end{equation}

For one and the same reciprocal sample, $\varepsilon'=\varepsilon=\varepsilon^{T}$ and the right side vanishes. The amplitudes $A$ and $A'$ are arbitrary and $r'=r(\phi+\pi)$, so $r(\phi)=\sigma\,r(\phi+\pi)^{T}\sigma$. In components,
\begin{equation}\label{eq:recip}
\begin{aligned}
r_{ps}(\phi)&=-r_{sp}(\phi+\pi), & r_{sp}(\phi)&=-r_{ps}(\phi+\pi),\\
r_{pp}(\phi)&=r_{pp}(\phi+\pi), & r_{ss}(\phi)&=r_{ss}(\phi+\pi).
\end{aligned}
\end{equation}
I took no complex conjugate and placed no condition on the pitch, so \eqref{eq:recip} holds with absorption and with propagating diffraction orders. The minus signs belong to the axes \eqref{eq:axes}. Defining $\mathbf p_r$ with the opposite sign would reverse $r_{pp}$ and $r_{ps}$ and turn both minus signs into plus signs.

\paragraph{(b) The twofold axis and the sign of the tilt.}
I rotate the sample and the field together by $\pi$ about the normal. The rotated field solves \eqref{eq:maxwell} for the rotated sample. The rotation carries $\mathbf s$, $\mathbf p_i$ and $\mathbf p_r$ at azimuth $\phi$ into the corresponding vectors at $\phi+\pi$, so it leaves the amplitudes $A$ and $B$ unchanged:
\begin{equation}\label{eq:rot}
r_{\text{rotated}}(\phi+\pi)=r(\phi).
\end{equation}
A lateral shift of the origin multiplies $A$ and $B$ by the same phase factor, so the position of the rotation axis does not matter.

If the normal is a twofold axis, the rotated sample, including its permittivity tensor, coincides with the original. Then $r(\phi+\pi)=r(\phi)$, and \eqref{eq:recip} becomes
\begin{equation}\label{eq:twofold}
r_{ps}(\phi)=-r_{sp}(\phi),\qquad\text{that is,}\qquad S=0\quad\text{at every azimuth}.
\end{equation}

The half turn $(x,y)\to(-x,-y)$ takes the lines \eqref{eq:lines} into lines of tilt $-\gamma$. Upright lines therefore have the twofold axis and obey \eqref{eq:twofold}. For tilted lines \eqref{eq:rot} gives $r(\phi+\pi;\gamma)=r(\phi;-\gamma)$, and with \eqref{eq:recip} I find $r_{ps}(\phi;\gamma)=-r_{sp}(\phi;-\gamma)$. Consequently
\begin{equation}\label{eq:parity}
S(\phi;-\gamma)=-S(\phi;\gamma),\qquad D(\phi;-\gamma)=D(\phi;\gamma),
\end{equation}
while $r_{pp}$ and $r_{ss}$ are even in $\gamma$. Of the four quantities $r_{pp}$, $r_{ss}$, $D$ and $S$, the first three are blind to the direction of the lean, and $S$ changes sign with it.

\paragraph{(c) The Jones matrix of the laminate.}
The unit normal of the walls is $\mathbf a=(\cos\gamma,0,-\sin\gamma)$ in the sample axes. In the axes $(\mathbf u,\mathbf s,\mathbf z)$ its components are
\begin{equation}\label{eq:a}
a_u=\cos\gamma\cos\phi,\qquad a_s=-\cos\gamma\sin\phi,\qquad a_z=-\sin\gamma .
\end{equation}
In the fine-pitch limit the field is uniform across each resist lamella and each gap. The part of $\mathbf E$ parallel to the walls is common to both, so its effective permittivity is the mean of $\varepsilon$. The component of $\varepsilon\mathbf E$ along $\mathbf a$ is also common to both, so in that direction I average $1/\varepsilon$. The layer then has the symmetric tensor
\begin{equation}\label{eq:eps}
\varepsilon=\varepsilon_o\mathbf 1+\Delta\,\mathbf a\mathbf a^{T},\qquad
\varepsilon_o=fn_r^2+1-f,\qquad
\frac{1}{\varepsilon_e}=\frac{f}{n_r^2}+1-f,
\end{equation}
with the anisotropy $\Delta=\varepsilon_e-\varepsilon_o$.

All fields vary along $\mathbf u$ with the wavenumber $k_0\xi$, where $\xi=\sin\theta$. The $z$ components of \eqref{eq:maxwell} give $h_z=\xi E_s$ and $(\varepsilon\mathbf E)_z=-\xi h_s$. With $\varepsilon_{zz}=\varepsilon_o+\Delta a_z^2$ and $g=\Delta/\varepsilon_{zz}$, the second relation reads
\begin{equation}\label{eq:Ez}
E_z=-\frac{\xi h_s}{\varepsilon_{zz}}-g\,a_z(a_uE_u+a_sE_s).
\end{equation}
The tangential components of \eqref{eq:maxwell} are
\begin{equation}
\begin{aligned}
\partial_zE_u&=ik_0(h_s+\xi E_z), & \partial_zh_s&=ik_0(\varepsilon\mathbf E)_u,\\
\partial_zE_s&=-ik_0h_u, & -\partial_zh_u&=ik_0\left[(\varepsilon\mathbf E)_s-\xi^2E_s\right].
\end{aligned}
\end{equation}
I eliminate $E_z$ by \eqref{eq:Ez} and collect the tangential fields in $\psi=(E_u,h_s,E_s,-h_u)^{T}$. This gives $\partial_z\psi=ik_0M\psi$, with the dimensionless matrix
\begin{equation}\label{eq:M}
M=\begin{pmatrix}
-\xi g a_ua_z & 1-\xi^2/\varepsilon_{zz} & -\xi g a_sa_z & 0\\
\varepsilon_o(1+g a_u^2) & -\xi g a_ua_z & \varepsilon_o g a_ua_s & 0\\
0&0&0&1\\
\varepsilon_o g a_ua_s & -\xi g a_sa_z & \varepsilon_o(1+g a_s^2)-\xi^2 & 0
\end{pmatrix}.
\end{equation}
Since $M$ is constant, $\psi(-d)=P\psi(0)$ with $P=\exp(-ik_0dM)$.

The vector $\psi$ is continuous at both faces of the layer. In the vacuum, \eqref{eq:plane} with $q=\mp\cos\theta$ gives $\psi(0)=V_-A+V_+B$. In the substrate, with $\varepsilon_b=n_b^2$, the transmitted wave has $q=-q_b$, where $q_b=\sqrt{\varepsilon_b-\xi^2}$ and $\mathrm{Im}\,q_b>0$. There \eqref{eq:plane} imposes $W\psi(-d)=0$. The matrices are
\begin{equation}
V_\pm=\begin{pmatrix}\pm\cos\theta&0\\1&0\\0&1\\0&\pm\cos\theta\end{pmatrix},\qquad
W=\begin{pmatrix}\varepsilon_b&q_b&0&0\\0&0&q_b&1\end{pmatrix}.
\end{equation}
Solving $WP(V_-A+V_+B)=0$ for $B$, I arrive at
\begin{equation}\label{eq:r}
r=-(WPV_+)^{-1}\,WPV_- .
\end{equation}
This route makes no use of \eqref{eq:recip}, so its numbers test that relation.

The data give $k_0=0.01571\ \mathrm{nm}^{-1}$, $k_0d=1.5708$ and $\xi=0.8660$. For the layer I find $\varepsilon_o=1.9450$, $\varepsilon_e=1.4859$, $\Delta=-0.4591$, $\varepsilon_{zz}=1.9415$ and $g=-0.2365$. The substrate has $\varepsilon_b=(30.09,\,4.40)$ and $q_b=(5.4318,\,0.4050)$. At $\phi=30^\circ$ the wall normal has $a_u=0.8627$, $a_s=-0.4981$ and $a_z=-0.0872$, so that
\begin{equation}
M=\begin{pmatrix}
-0.0154 & 0.6137 & 0.0089 & 0\\
1.6026 & -0.0154 & 0.1977 & 0\\
0&0&0&1\\
0.1977 & 0.0089 & 1.0809 & 0
\end{pmatrix}.
\end{equation}
At $\phi=210^\circ$ both $a_u$ and $a_s$ change sign, which reverses the four entries that contain the factor $a_z$. For upright lines I set $\gamma=0$ in \eqref{eq:a}, and those four entries vanish. Evaluating \eqref{eq:r} for the three cases gives the following dimensionless coefficients.

\begin{center}
\begin{tabular}{lrrrrrr}
\hline
 & \multicolumn{2}{c}{tilted, $\phi=30^\circ$} & \multicolumn{2}{c}{tilted, $\phi=210^\circ$} & \multicolumn{2}{c}{upright, $\phi=30^\circ$}\\
 & Re & Im & Re & Im & Re & Im\\
\hline
$r_{pp}$ & $-0.6004$ & $0.0033$ & $-0.6004$ & $0.0033$ & $-0.6010$ & $0.0036$\\
$r_{ps}$ & $-0.0836$ & $0.1665$ & $-0.0679$ & $0.1642$ & $-0.0761$ & $0.1663$\\
$r_{sp}$ & $0.0679$ & $-0.1642$ & $0.0836$ & $-0.1665$ & $0.0761$ & $-0.1663$\\
$r_{ss}$ & $0.3911$ & $0.1465$ & $0.3911$ & $0.1465$ & $0.3913$ & $0.1456$\\
\hline
\end{tabular}
\end{center}

Between the two azimuths of the tilted lines the diagonal coefficients are unchanged, while the cross-polarised ones exchange places and change sign, as \eqref{eq:recip} requires. The upright lines convert polarisation too, but with $r_{ps}=-r_{sp}$, as \eqref{eq:twofold} requires. For the tilted lines at $30^\circ$,
\begin{equation}\label{eq:SDnum}
S=(-0.0157,\,0.0023),\qquad
D=(-0.1516,\,0.3307).
\end{equation}
The nonzero $S$ shows that this reciprocal sample lacks the twofold axis.

The incident and reflected beams travel in vacuum at the same angle, so the squared moduli are power fractions. At $30^\circ$ the tilted lines convert $|r_{ps}|^2=3.47\,\%$ of incident $s$ power into $p$, and $|r_{sp}|^2=3.16\,\%$ of incident $p$ power into $s$. At $210^\circ$ the two fractions are exchanged. For upright lines both equal $3.35\,\%$.

I check the power balance for unit $s$ incidence on the tilted lines at $30^\circ$. The reflected fraction is $|r_{ps}|^2+|r_{ss}|^2=0.2091$. The fraction entering the substrate is $-\mathrm{Re}(E_uh_s^*-E_sh_u^*)/\cos\theta$ at $z=-d$, which comes to $0.7909$. The two add to one, as they must for a layer with real symmetric permittivity.

\paragraph{(d) First order in the anisotropy.}
I return to \eqref{eq:master} and let the primed field see an isotropic layer, $\varepsilon'=\varepsilon_o\mathbf 1$. Its Jones matrix $r_0$ is diagonal and independent of azimuth. With \eqref{eq:eps},
\begin{equation}\label{eq:pert}
A'^{T}\sigma(r-r_0)A=C\int_{-d}^{0}(\mathbf a\cdot\mathbf E)(\mathbf a\cdot\mathbf E')\,dz,
\qquad C=\frac{ik_0\Delta}{2\cos\theta}.
\end{equation}
The constant $C$ is already of first order in $\Delta$. At fixed $\varepsilon_o$, replacing $\mathbf E$ by the field of the isotropic layer therefore changes the right side by terms of order $\Delta^2$.

In that layer, unit $s$ incidence produces $e_s(z)\mathbf s$ and unit $p$ incidence produces $e_u(z)\mathbf u+e_z(z)\mathbf z$; I omit the lateral phase factors, which cancel in the product. By \eqref{eq:reverse} the primed fields are $-e_s\mathbf s$ and $-e_u\mathbf u+e_z\mathbf z$. Choosing $A$ as $s$ and $A'$ as $p$, and then the reverse, I get to first order
\begin{equation}
r_{ps}=Ca_s(a_zI_z-a_uI_u),\qquad r_{sp}=Ca_s(a_zI_z+a_uI_u),
\end{equation}
where $I_u=\int_{-d}^0e_se_u\,dz$ and $I_z=\int_{-d}^0e_se_z\,dz$ are lengths. Inserting \eqref{eq:a} gives the first-order sum and difference,
\begin{equation}\label{eq:first}
S^{(1)}=C\,I_z\sin2\gamma\,\sin\phi,\qquad
D^{(1)}=C\,I_u\cos^2\gamma\,\sin2\phi .
\end{equation}
These have the parities \eqref{eq:parity}. At this order the sum comes from the tensor element $\varepsilon_{sz}=\Delta a_sa_z$, which the half turn reverses, and the difference comes from $\varepsilon_{us}=\Delta a_ua_s$, which it preserves.

To evaluate the integrals I put $q_o=\sqrt{\varepsilon_o-\xi^2}$, $\kappa=k_0q_o$ and $X=e^{2i\kappa d}$. From \eqref{eq:plane}, and from \eqref{eq:Ez} with $\Delta=0$,
\begin{equation}
\begin{aligned}
e_s&=t_s\left(e^{-i\kappa z}+\rho_sXe^{i\kappa z}\right),\\
e_u&=\frac{q_o}{\varepsilon_o}\,t_p\left(-e^{-i\kappa z}+\rho_pXe^{i\kappa z}\right),\\
e_z&=-\frac{\xi}{\varepsilon_o}\,t_p\left(e^{-i\kappa z}+\rho_pXe^{i\kappa z}\right).
\end{aligned}
\end{equation}
Continuity of the tangential fields at $z=-d$ fixes
\begin{equation}
\rho_s=\frac{q_o-q_b}{q_o+q_b},\qquad
\rho_p=\frac{\varepsilon_bq_o-\varepsilon_oq_b}{\varepsilon_bq_o+\varepsilon_oq_b}.
\end{equation}
Continuity at $z=0$ fixes, for $j=s,p$ with $y_s=q_o$ and $y_p=q_o/\varepsilon_o$,
\begin{equation}
t_j=\frac{2\cos\theta}{(\cos\theta+y_j)+(\cos\theta-y_j)\rho_jX}.
\end{equation}
Across the layer, $e^{-2i\kappa z}$ integrates to $L=(X-1)/(2i\kappa)$ and $e^{2i\kappa z}$ integrates to $L/X$. Hence
\begin{equation}
\begin{aligned}
I_z&=-\frac{\xi}{\varepsilon_o}\,t_st_p\left[(\rho_s\rho_pX+1)L+(\rho_p+\rho_s)Xd\right],\\
I_u&=\frac{q_o}{\varepsilon_o}\,t_st_p\left[(\rho_s\rho_pX-1)L+(\rho_p-\rho_s)Xd\right].
\end{aligned}
\end{equation}

With the data, $q_o=1.0932$, $\kappa=0.01717\ \mathrm{nm}^{-1}$ and $C=-0.00721\,i\ \mathrm{nm}^{-1}$. The remaining quantities are
\begin{equation}
\begin{aligned}
X&=(-0.9575,\,-0.2885), & L&=(-8.40,\,57.00)\ \mathrm{nm},\\
\rho_s&=(-0.6662,\,-0.0207), & \rho_p&=(0.5171,\,0.0259),\\
t_s&=(0.8121,\,0.0838), & t_p&=(0.9154,\,-0.0090),\\
I_z&=(3.69,\,-25.74)\ \mathrm{nm}, & I_u&=(-44.39,\,-37.20)\ \mathrm{nm}.
\end{aligned}
\end{equation}
The unit of $C$ cancels that of the integrals, and \eqref{eq:first} gives
\begin{equation}
S^{(1)}=(-0.0161,\,-0.0023),\qquad
D^{(1)}=(-0.2306,\,0.2752).
\end{equation}
Compared with \eqref{eq:SDnum}, the terms beyond first order amount to $|S-S^{(1)}|/|S|=29\,\%$ and $|D-D^{(1)}|/|D|=27\,\%$.

In the ratio of the two expressions \eqref{eq:first} the constant $C$ cancels, leaving $S^{(1)}/D^{(1)}=(I_z/I_u)\tan\gamma/\cos\phi$. For $\sin2\phi\neq0$ I therefore define a tilt estimate by
\begin{equation}\label{eq:est}
\tan\gamma_{\text{est}}=\cos\phi\;\mathrm{Re}\,\frac{S\,I_u}{D\,I_z},
\end{equation}
which tends to $\tan\gamma$ as $\Delta\to0$. Inserting the values \eqref{eq:SDnum}, I obtain $\gamma_{\text{est}}=4.81^\circ$ for the stated tilt of $5^\circ$. The estimate has the correct sign, and its offset comes from the higher orders in $\Delta$. At $210^\circ$ reciprocity reverses $S$ and preserves $D$, while $\cos\phi$ changes sign, so \eqref{eq:est} returns the same tilt from either side.

\paragraph{Result.}
A nonmagnetic reciprocal sample, planar or periodic, obeys $r_{ps}(\phi)=-r_{sp}(\phi+\pi)$ in the axes \eqref{eq:axes}, and a twofold axis along the normal sharpens this to $r_{ps}=-r_{sp}$ at each azimuth. For the model lines at $400$ nm and $30^\circ$ azimuth, $|r_{ps}+r_{sp}|$ is zero when they stand upright and $0.0159$ when they lean by $5^\circ$. The sum changes sign when either the lean or the in-plane direction of the beam is reversed.